# How fast room-temperature blackbody radiation empties a hydrogen Rydberg level: test program

```python
# Result under test: a hydrogen level n,l in blackbody radiation is depopulated
# at a rate that approaches W = 4 alpha^3 kT / (3 n^2) (atomic units), with a
# relative shortfall D/n for low l, D = C (kT)^(-1/3) + O(1); the crossover with
# spontaneous decay depends on l, mainly because the spontaneous rate does.
# Symbols: omega = final minus initial energy, strength = m-averaged |<f|r|i>|^2,
# kT = thermal energy in hartree, alpha = fine-structure constant.
# Model: nonrelativistic hydrogen, infinite nuclear mass, electric dipole only.
import math
import numpy as np
import mpmath
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, gammaln

alpha = sc.fine_structure
hartree = sc.physical_constants["Hartree energy"][0]
rate_unit = hartree / sc.hbar          # one atomic unit of rate in 1/s
T_ROOM = 300.0


def thermal_energy(temperature):
    return sc.k * temperature / hartree


N_MAX = 320        # highest initial level
N_BOUND = 440      # bound final levels summed one by one up to here
N_ALL_L = 40       # all l are kept up to this level, otherwise l <= 3
OMEGA_MAX = 1.0e4  # upper end of the continuum quadrature, hartree
nodes, node_weights = np.polynomial.legendre.leggauss(160)


def lower_state_table(m):
    """Squared radial integrals from lower level m to all higher states.
    P[l] belongs to <m,l-1|r|upper,l>, Q[l] to <m,l|r|upper,l-1>.
    Very high bound states and the continuum share one energy quadrature."""
    nu = np.arange(m + 1, N_BOUND + 1, dtype=float)
    edge = 0.5 * (1 / m**2 - 1 / (N_BOUND + 0.5)**2)
    span = math.log(OMEGA_MAX / edge)
    omega_q = edge * np.exp(0.5 * span * (nodes + 1))
    omega = np.concatenate([0.5 * (1 / m**2 - 1 / nu**2), omega_q])
    weight = np.concatenate([nu**-3, omega_q * 0.5 * span * node_weights])
    kappa = np.concatenate([-1 / nu**2, 2 * omega_q - 1 / m**2])  # 2 E upper
    k = np.sqrt(np.abs(kappa))
    free = kappa > 0
    angle = np.empty_like(k)
    angle[free] = np.arctan(m * k[free]) / k[free]
    angle[~free] = np.arctanh(m * k[~free]) / k[~free]
    s = np.arange(1, m + 1, dtype=float)
    log_g = ((4 * m + 4) * math.log(2) + (2 * m + 4) * math.log(m)
             - math.lgamma(2 * m)
             + np.log1p(np.outer(s**2, kappa)).sum(axis=0)
             - (2 * m + 4) * np.log1p(m**2 * kappa) - 4 * angle)
    log_g[free] -= np.log(-np.expm1(-2 * np.pi / k[free]))
    log_scale = 0.5 * log_g
    p, q = np.ones_like(k), np.zeros_like(k)
    p_table, q_table = {}, {}
    ladder_low = 0.0
    ladder_up = np.sqrt(1 / m**2 + kappa)
    for l in range(m, 0, -1):
        if l < m:
            new_low = math.sqrt(1 / l**2 - 1 / m**2)
            new_up = np.sqrt(1 / l**2 + kappa)
            bp, aq = ladder_up * p, ladder_low * q
            p = ((2 * l + 1) * bp + aq) / (2 * l * new_low)
            q = ((2 * l + 1) * aq + bp) / (2 * l * new_up)
            total = p + q
            p, q = p / total, q / total
            log_scale = log_scale + np.log(total)
            ladder_low, ladder_up = new_low, new_up
        if l <= 3 or m <= N_ALL_L:
            factor = np.exp(2 * log_scale) * weight
            p_table[l], q_table[l] = p**2 * factor, q**2 * factor
    return omega, p_table, q_table


tables = {m: lower_state_table(m) for m in range(1, N_MAX + 1)}


def strengths(n, l):
    """Signed transition energies and m-averaged strengths of level n,l."""
    omega_up, p_up, q_up = tables[n]
    up = (l + 1) / (2 * l + 1) * p_up[l + 1]
    if l > 0:
        up = up + l / (2 * l + 1) * q_up[l]
    omega_down, down = [], []
    for m in range(max(1, l), n):
        _, p_low, q_low = tables[m]
        value = 0.0
        if l > 0:
            value += l / (2 * l + 1) * p_low[l][n - m - 1]
        if l + 1 <= m:
            value += (l + 1) / (2 * l + 1) * q_low[l + 1][n - m - 1]
        omega_down.append(0.5 * (1 / n**2 - 1 / m**2))
        down.append(value)
    return np.concatenate([omega_down, omega_up]), np.concatenate([down, up])


def rates(n, l, kt):
    """Spontaneous and thermal depopulation rates, atomic units."""
    omega, strength = strengths(n, l)
    x = np.abs(omega) / kt
    photons = np.exp(-x) / (-np.expm1(-x))
    terms = 4 / 3 * alpha**3 * np.abs(omega)**3 * strength
    return terms[omega < 0].sum(), (terms * photons).sum()


def limit_rate(n, kt):
    return 4 * alpha**3 * kt / (3 * n**2)


# Radial integrals and <p^2> directly from the wave functions
t = np.linspace(1e-4, 32.0, 40001)
r = t**2


def radial(n, l):
    norm = math.exp(0.5 * (gammaln(n - l) - gammaln(n + l + 1))) / n
    z = 2 * r / n
    return norm * z**(l + 1) * np.exp(-z / 2) * eval_genlaguerre(
        n - l - 1, 2 * l + 1, z)


for m, lm, n, ln in [(3, 0, 7, 1), (6, 2, 9, 3), (5, 3, 8, 2), (9, 1, 12, 0)]:
    direct = np.trapezoid(radial(m, lm) * r * radial(n, ln) * 2 * t, t) \
        if hasattr(np, "trapezoid") else \
        np.trapz(radial(m, lm) * r * radial(n, ln) * 2 * t, t)
    _, p_tab, q_tab = tables[m]
    tabulated = p_tab[ln][n - m - 1] if ln > lm else q_tab[lm][n - m - 1]
    assert abs(direct**2 / tabulated - 1) < 1e-5
u = radial(9, 2)
du = np.gradient(u, t) / (2 * t)
integrand = (du**2 + 6 * u**2 / r**2) * 2 * t
p_squared = np.sum(0.5 * (integrand[1:] + integrand[:-1]) * np.diff(t))
assert abs(p_squared * 81 - 1) < 1e-3

# Sum rules over the complete spectrum
for n, l in [(1, 0), (10, 0), (30, 1), (100, 2), (300, 0), (20, 19)]:
    omega, strength = strengths(n, l)
    assert abs(n**2 * np.sum(omega**2 * strength) - 1) < 5e-4
for n, l in [(6, 2), (10, 0), (20, 19)]:
    omega, strength = strengths(n, l)
    assert abs(np.sum(omega * strength) / 1.5 - 1) < 2e-3
omega, strength = strengths(20, 19)
cubic = omega**3 * strength
assert abs(cubic.sum()) < 2e-3 * np.abs(cubic).sum()

# Circular levels: thermal plus spontaneous rate tends to W
kt = thermal_energy(T_ROOM)
a_circ, g_circ = rates(40, 39, kt)
circular_sum = (a_circ + g_circ) / limit_rate(40, kt)
assert abs(circular_sum - 1) < 2e-3

# Loss integral and coefficient C for low l


def loss(y):
    x = y**-3
    return 3 * (1 - x * math.exp(-x) / (-math.expm1(-x)))


loss_direct = quad(loss, 0, 1)[0] + quad(loss, 1, 1000, limit=200)[0]
loss_closed = float(-mpmath.gamma(mpmath.mpf(2) / 3)
                    * mpmath.zeta(mpmath.mpf(2) / 3))
assert abs(loss_direct - loss_closed) < 1e-5
c_loss = (3 * 4.5**(2 / 3) * math.gamma(5 / 3)**2
          / (2 * math.pi**2) * loss_closed)


def shortfall(n, l, kt_value):
    return n * (1 - rates(n, l, kt_value)[1] / limit_rate(n, kt_value))


kt_cold = thermal_energy(100.0)
slopes = {}
for l in (0, 1):
    slopes[l] = ((shortfall(300, l, kt_cold) - shortfall(300, l, kt))
                 / (kt_cold**(-1 / 3) - kt**(-1 / 3)))
    assert abs(slopes[l] / c_loss - 1) < 0.08

# Crossovers from the full sums


def crossover(levels, pairs):
    below = [i for i, (a, g) in enumerate(pairs) if g <= a]
    index = below[-1] + 1
    assert index < len(levels), "crossover outside the computed range"
    return levels[index], pairs[index]


print(f"kT at {T_ROOM:.0f} K = {kt:.5e} hartree")
print(f"W n^2 = {limit_rate(1, kt) * rate_unit:.4e} 1/s")
print(f"W at n=30 = {limit_rate(30, kt) * rate_unit:.4e} 1/s")
print(f"loss integral = {loss_closed:.4f}, C = {c_loss:.4f}")
print(f"C (kT)^(-1/3) = {c_loss * kt**(-1 / 3):.2f} levels")
print(f"slope of D, 100 to 300 K: s {slopes[0]:.4f}, p {slopes[1]:.4f}")
print(f"circular n=40: (thermal + spontaneous)/W = {circular_sum:.5f}")
levels = list(range(3, N_MAX + 1))
for l, name in enumerate("spd"):
    pairs = [rates(n, l, kt) for n in levels]
    ratio = {n: pairs[n - 3][1] / limit_rate(n, kt) for n in (30, 100, 300)}
    assert ratio[30] < ratio[100] < ratio[300] < 1
    a_l = pairs[-1][0] * N_MAX**3 / alpha**3
    a_half = pairs[N_MAX // 2 - 3][0] * (N_MAX // 2)**3 / alpha**3
    assert abs(a_half / a_l - 1) < 0.01
    d_l = shortfall(N_MAX, l, kt)
    naive = 3 * a_l / (4 * kt)
    n_cross, (a_c, g_c) = crossover(levels, pairs)
    assert abs((naive + d_l) / n_cross - 1) < 0.10
    print(f"{name}: thermal/W at n=30,100,300 = "
          + ", ".join(f"{ratio[n]:.4f}" for n in ratio))
    print(f"{name}: a_l = {a_l:.5f}, D = {d_l:.2f} levels")
    print(f"{name}: crossing n, naive {naive:.1f}, shifted {naive + d_l:.1f}")
    print(f"{name}: crossing n from full sum = {n_cross}")
    print(f"{name}: there spontaneous {a_c * rate_unit:.4e} 1/s, "
          f"thermal {g_c * rate_unit:.4e} 1/s")

small_levels = list(range(3, N_ALL_L + 1))
circular = [rates(n, n - 1, kt) for n in small_levels]
mixed = []
for n in small_levels:
    by_l = np.array([rates(n, l, kt) for l in range(n)])
    mixed.append(tuple((2 * np.arange(n) + 1) @ by_l / n**2))
print("circular: thermal/W at n=10,20,40 = " + ", ".join(
    f"{circular[n - 3][1] / limit_rate(n, kt):.4f}" for n in (10, 20, 40)))
print(f"circular: estimate from W=A: n = {(2 * kt)**(-1 / 3):.2f}")
print(f"circular: estimate from W=2A: n = {kt**(-1 / 3):.2f}")
for name, pairs in (("circular", circular), ("l-mixed", mixed)):
    n_cross, (a_c, g_c) = crossover(small_levels, pairs)
    if name == "circular":
        assert abs(n_cross - kt**(-1 / 3)) < 2
    print(f"{name}: crossing n from full sum = {n_cross}")
    print(f"{name}: there spontaneous {a_c * rate_unit:.4e} 1/s, "
          f"thermal {g_c * rate_unit:.4e} 1/s")
    print(f"{name}: there thermal/W = {g_c / limit_rate(n_cross, kt):.4f}")
print("every check passed")
```

Printed output:

```
kT at 300 K = 9.50043e-04 hartree
W n^2 = 2.0350e+07 1/s
W at n=30 = 2.2611e+04 1/s
loss integral = 3.3143, C = 1.1189
C (kT)^(-1/3) = 11.38 levels
slope of D, 100 to 300 K: s 1.1262, p 1.1413
circular n=40: (thermal + spontaneous)/W = 1.00002
s: thermal/W at n=30,100,300 = 0.6464, 0.8888, 0.9627
s: a_l = 0.03641, D = 11.19 levels
s: crossing n, naive 28.7, shifted 39.9
s: crossing n from full sum = 40
s: there spontaneous 8.9946e+03 1/s, thermal 9.2760e+03 1/s
p: thermal/W at n=30,100,300 = 0.6536, 0.8911, 0.9635
p: a_l = 0.33882, D = 10.95 levels
p: crossing n, naive 267.5, shifted 278.4
p: crossing n from full sum = 279
p: there spontaneous 2.5063e+02 1/s, thermal 2.5117e+02 1/s
d: thermal/W at n=30,100,300 = 0.6675, 0.8957, 0.9650
d: a_l = 0.11911, D = 10.50 levels
d: crossing n, naive 94.0, shifted 104.5
d: crossing n from full sum = 105
d: there spontaneous 1.6519e+03 1/s, thermal 1.6623e+03 1/s
circular: thermal/W at n=10,20,40 = 0.5365, 0.9325, 0.9916
circular: estimate from W=A: n = 8.07
circular: estimate from W=2A: n = 10.17
circular: crossing n from full sum = 11
circular: there spontaneous 7.3066e+04 1/s, thermal 1.0646e+05 1/s
circular: there thermal/W = 0.6330
l-mixed: crossing n from full sum = 17
l-mixed: there spontaneous 4.5707e+04 1/s, thermal 5.3774e+04 1/s
l-mixed: there thermal/W = 0.7637
every check passed
```
